# Why binary compounds etch stoichiometrically from a non-stoichiometric surface: a program that tests the result

```python
"""
Steady etching of a binary compound AB by ions in a reactive gas.

Result under test: with bulk fractions x_A, x_B and component yields y_A, y_B
(atoms removed per ion, divided by the surface fraction c_i of the element),
the steady state obeys
    removed A : removed B = x_A : x_B
    c_A / c_B = (x_A / x_B) * (y_B / y_A)
    1 / Y     = x_A / y_A + x_B / y_B        (Y = total atoms per ion)
so the surface is enriched in the element with the smaller component yield.
Example: A = phosphorus (easy), B = indium (hard).
Areal densities and fluences inside the tests are in units of 1e15 cm^-2.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)


def steady_fraction_A(x_A, y_A, y_B):
    return x_A * y_B / ((1 - x_A) * y_A + x_A * y_B)


def steady_yield(x_A, y_A, y_B):
    return 1.0 / (x_A / y_A + (1 - x_A) / y_B)


def etch_layer(x_A, y_A, y_B, stock, fluence, size_A=1.0, size_B=1.0,
               arrival_B=0.0):
    """Integrate atom counts in a mixed layer of fixed thickness.
    y_A and y_B are functions of c_A. The bulk refills the lost volume.
    Returns c_A, removed A, removed B, final outflow of A and of B per ion."""
    def outflow(n_A, n_B):
        c_A = n_A / (n_A + n_B)
        return y_A(c_A) * c_A, y_B(c_A) * (1 - c_A)

    def rates(_, state):
        out_A, out_B = outflow(state[0], state[1])
        lost_volume = size_A * out_A + size_B * (out_B - arrival_B)
        supply = lost_volume / (x_A * size_A + (1 - x_A) * size_B)
        return [x_A * supply - out_A,
                (1 - x_A) * supply + arrival_B - out_B, out_A, out_B]

    start = [x_A * stock, (1 - x_A) * stock, 0.0, 0.0]
    end = solve_ivp(rates, (0, fluence), start, rtol=1e-9, atol=1e-11).y[:, -1]
    return (end[0] / (end[0] + end[1]), end[2], end[3], *outflow(end[0], end[1]))


def constant(value):
    return lambda c_A: value


# ---------------- example inputs (round, roughly typical) ----------------
x_P = 0.5
y_P, y_In = 2.0, 0.8
ion_flux = 1.0e16            # cm^-2 s^-1
atom_density = 4.0e22        # cm^-3
layer_nm = 2.0
stock = atom_density * layer_nm * 1e-7 / 1e15
c_P = steady_fraction_A(x_P, y_P, y_In)
c_In = 1 - c_P
Y_steady = steady_yield(x_P, y_P, y_In)
Y_fresh = x_P * y_P + (1 - x_P) * y_In
relax_rate = (1 - x_P) * y_P + x_P * y_In
relax_fluence = stock / relax_rate

# ---------------- steady state from integrated atom balances -------------
for x, ya, yb in [(0.5, 2.0, 0.8), (0.3, 0.6, 1.9), (0.75, 3.0, 0.5)]:
    c, _, _, out_a, out_b = etch_layer(x, constant(ya), constant(yb), stock, 400)
    assert abs(c - steady_fraction_A(x, ya, yb)) < 1e-6
    assert abs(out_a / (out_a + out_b) - x) < 1e-6
    assert abs(out_a + out_b - steady_yield(x, ya, yb)) < 1e-6
    assert ((1 - c) - (1 - x)) * (ya - yb) > 0
    shift = x * (1 - x) * (ya - yb) / ((1 - x) * ya + x * yb)
    assert abs((x - c) - shift) < 1e-6

# Unequal atomic sizes leave the steady composition unchanged.
c_sizes = etch_layer(x_P, constant(y_P), constant(y_In), stock, 400, 1.0, 2.0)[0]
assert abs(c_sizes - c_P) < 1e-6

# Exponential transient, and the ledger of excess A removed.
for phi in (2.0, 5.0, 12.0):
    c, rem_P, rem_In, _, _ = etch_layer(x_P, constant(y_P), constant(y_In),
                                        stock, phi)
    predicted = c_P + (x_P - c_P) * np.exp(-phi / relax_fluence)
    assert abs(c - predicted) < 1e-6
    assert abs(rem_P - x_P * (rem_P + rem_In) - stock * (x_P - predicted)) < 1e-5

# ---------------- atom-by-atom columns, no mixing at all -----------------
def column_etching(x_A, p_A, p_B, ordered, columns=20000, hits=600, burn=100):
    """Each hit removes the exposed atom with probability p_A or p_B."""
    top_is_A = rng.random(columns) < x_A
    census = removed_A = removed_all = 0
    for hit in range(hits):
        gone = rng.random(columns) < np.where(top_is_A, p_A, p_B)
        if hit >= burn:
            census += top_is_A.sum()
            removed_A += (gone & top_is_A).sum()
            removed_all += gone.sum()
        below = ~top_is_A if ordered else rng.random(columns) < x_A
        top_is_A = np.where(gone, below, top_is_A)
    return census / (columns * (hits - burn)), removed_A / removed_all


p_P, p_In = y_P / 4, y_In / 4
column_c_P, column_removed_P = column_etching(0.5, p_P, p_In, ordered=True)
assert abs(column_c_P - c_P) < 3e-3                 # sampling noise
alloy_c, alloy_removed = column_etching(1 / 3, p_P, p_In, ordered=False)
assert abs(alloy_c - (1/3/p_P) / (1/3/p_P + 2/3/p_In)) < 3e-3
assert abs(alloy_removed - 1 / 3) < 3e-3

# ---------------- atom-by-atom mixed layer: the transient ----------------
layer_atoms, copies, n_hits = 50, 4000, 100
count_A = rng.binomial(layer_atoms, x_P, copies)
for _ in range(n_hits):
    struck_A = rng.random(copies) < count_A / layer_atoms
    gone = rng.random(copies) < np.where(struck_A, p_P, p_In)
    refill_A = rng.random(copies) < x_P
    count_A = count_A + gone * (refill_A.astype(int) - struck_A.astype(int))
mc_c_P = count_A.mean() / layer_atoms
mc_rate = (1 - x_P) * p_P + x_P * p_In
mc_predicted = c_P + (x_P - c_P) * np.exp(-mc_rate * n_hits / layer_atoms)
assert abs(mc_c_P - mc_predicted) < 6e-3            # sampling noise

# ---------------- interdiffusion in the frame of the surface -------------
cells = 200
exchange = 20 * Y_steady     # so that D/v should be 20 cells


def diffusion_rates(_, c):
    recession = y_P * c[0] + y_In * (1 - c[0])
    deeper = np.append(c[1:], x_P)
    upward = recession * (c + deeper) / 2 + exchange * (deeper - c)
    return upward - np.concatenate(([y_P * c[0]], upward[:-1]))


profile = solve_ivp(diffusion_rates, (0, 4000), np.full(cells, x_P),
                    method="BDF", rtol=1e-6, atol=1e-9).y[:, -1]
assert abs(profile[0] - c_P) < 1e-3                 # finite depth of the grid
decay_cells = 40 / np.log((x_P - profile[0]) / (x_P - profile[40]))
assert abs(decay_cells / 20 - 1) < 0.02

# ---------------- limits: zero yield, outside arrival --------------------
_, stop_P, stop_In, _, _ = etch_layer(x_P, constant(y_P), constant(0.0), stock, 400)
assert stop_In == 0 and abs(stop_P - stock * x_P / (1 - x_P)) < 1e-5
stop_depth_nm = stop_P * 1e15 / atom_density * 1e7

arrival = 0.05               # indium atoms per ion from elsewhere
c_arr, _, _, out_P, out_In = etch_layer(x_P, constant(y_P), constant(y_In),
                                        stock, 400, arrival_B=arrival)
supply_arr = (1 - arrival / y_In) * Y_steady
c_In_arr = ((1 - x_P) * supply_arr + arrival) / y_In
assert abs((1 - c_arr) - c_In_arr) < 1e-6
assert abs(out_P / (out_P + out_In - arrival) - x_P) < 1e-6
gross_In = out_In / (out_P + out_In)
assert gross_In > 0.51

# ---------------- composition-dependent indium yield ---------------------
slope = 0.5


def y_In_var(c):
    return y_In * (1 + slope * (c - x_P))


c_P_var = brentq(lambda c: (1 - x_P) * y_P * c - x_P * y_In_var(c) * (1 - c), 0, 1)
c_ode, _, _, var_P, var_In = etch_layer(x_P, constant(y_P), y_In_var, stock, 400)
assert abs(c_ode - c_P_var) < 1e-6
assert abs(var_P / (var_P + var_In) - x_P) < 1e-6

# ---------------- example results ----------------------------------------
speed = ion_flux * Y_steady / atom_density          # cm/s
relax_time = relax_fluence * 1e15 / ion_flux
time_1pc = relax_time * np.log(100)
_, r_P, r_In, _, _ = etch_layer(x_P, constant(y_P), constant(y_In), stock,
                                ion_flux * time_1pc / 1e15)
depth_1pc = (r_P + r_In) * 1e15 / atom_density * 1e7
excess_P = stock * (x_P - c_P)
removed_100nm = atom_density * 100e-7 / 1e15
share_100nm = x_P + excess_P / removed_100nm

diffusivity = 1e-15          # cm^2/s, rough value beneath the mixed layer
diffusion_nm = diffusivity / speed * 1e7

kB_eV = constants.k / constants.e
desorb_eV, attempt = 1.6, 1e13
site_density = atom_density ** (2 / 3)


def thermal_yield(T):
    """Thermal indium removal per ion if every site holds finished chloride."""
    return site_density * attempt * np.exp(-desorb_eV / (kB_eV * T)) / ion_flux


T_equal = brentq(lambda T: np.log(thermal_yield(T) / y_In), 300, 1200)
assert thermal_yield(350) < 1e-3 * y_In

print(f"Ion flux: {ion_flux:.1e} cm^-2 s^-1")
print(f"Ion current density: {constants.e*ion_flux*1e3:.2f} mA/cm2")
print(f"Component yields P, In: {y_P:.2f}, {y_In:.2f} atoms/ion")
print(f"Atomic density: {atom_density:.1e} cm^-3")
print(f"Mixed layer: {layer_nm:.1f} nm, stock {stock*1e15:.2e} cm^-2")
print(f"Fresh surface, outflow P, In: {y_P*x_P:.3f}, {y_In*(1-x_P):.3f} atoms/ion")
print(f"Fresh surface, outflow ratio P/In: {y_P*x_P/(y_In*(1-x_P)):.2f}")
print(f"Steady surface fractions P, In: {c_P:.4f}, {c_In:.4f}")
print(f"Steady surface ratio In/P: {c_In/c_P:.2f}")
print(f"Steady outflow P, In: {y_P*c_P:.4f}, {y_In*c_In:.4f} atoms/ion")
print(f"Total yield fresh, steady: {Y_fresh:.3f}, {Y_steady:.3f} atoms/ion")
print(f"Steady etch rate: {speed*1e7:.3f} nm/s = {speed*6e8:.1f} nm/min")
print(f"Relaxation rate constant k: {relax_rate:.2f} atoms/ion")
print(f"Relaxation fluence: {relax_fluence*1e15:.2e} cm^-2")
print(f"Relaxation time: {relax_time:.3f} s")
print(f"Time until 1% of the departure is left: {time_1pc:.2f} s")
print(f"Depth etched by then: {depth_1pc:.2f} nm")
print(f"Excess P removed in transient: {excess_P*1e15:.2e} cm^-2")
print(f"P share of all atoms removed after 100 nm: {share_100nm:.4f}")
print(f"Total yield if y_P doubled: {steady_yield(x_P,2*y_P,y_In):.3f} atoms/ion")
print(f"Total yield if y_In doubled: {steady_yield(x_P,y_P,2*y_In):.3f} atoms/ion")
print(f"Column simulation, hit probabilities P, In: {p_P:.2f}, {p_In:.2f}")
print(f"Column simulation, mean waits P, In: {1/p_P:.1f}, {1/p_In:.1f} hits")
print(f"Column simulation, surface fraction P: {column_c_P:.4f}")
print(f"Column simulation, removed fraction P: {column_removed_P:.4f}")
print(f"Random alloy x_A=1/3: surface A {alloy_c:.4f}, removed A {alloy_removed:.4f}")
print(f"Mixed-layer simulation, P fraction: {mc_c_P:.4f}, formula {mc_predicted:.4f}")
print(f"In atoms twice as large as P, steady P fraction: {c_sizes:.4f}")
print(f"Strong diffusion, surface P fraction: {profile[0]:.4f}")
print(f"Strong diffusion, decay depth: {decay_cells:.2f} cells (D/v = 20 cells)")
print(f"Zero In yield, no diffusion from below: etching stops after P loss equal to {stop_depth_nm:.2f} nm")
print(f"Outside In arrival: {arrival:.2f} atoms/ion")
print(f"  surface In fraction: {c_In_arr:.4f}")
print(f"  gross outflow In fraction: {gross_In:.4f}")
print(f"  net bulk removal: {supply_arr:.4f} atoms/ion")
print(f"In yield varying with composition, relative slope: {slope:.2f}")
print(f"  In yield at steady surface: {y_In_var(c_P_var):.3f} atoms/ion")
print(f"  surface In fraction: {1-c_P_var:.4f}")
print(f"  total yield: {var_P+var_In:.4f} atoms/ion")
print(f"Rough diffusivity beneath the mixed layer: {diffusivity:.1e} cm2/s, D/v: {diffusion_nm:.3f} nm")
print(f"Desorption energy, attempt rate: {desorb_eV:.1f} eV, {attempt:.0e} s^-1")
print(f"Surface site density: {site_density:.2e} cm^-2")
print(f"Thermal In removal at 350 K: {thermal_yield(350):.1e} atoms/ion")
print(f"Thermal In removal at 600 K: {thermal_yield(600):.3f} atoms/ion")
print(f"Thermal removal equals ion-assisted In yield (assumed attempt rate; a higher rate lowers this) at: {T_equal:.0f} K")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Ion flux: 1.0e+16 cm^-2 s^-1
Ion current density: 1.60 mA/cm2
Component yields P, In: 2.00, 0.80 atoms/ion
Atomic density: 4.0e+22 cm^-3
Mixed layer: 2.0 nm, stock 8.00e+15 cm^-2
Fresh surface, outflow P, In: 1.000, 0.400 atoms/ion
Fresh surface, outflow ratio P/In: 2.50
Steady surface fractions P, In: 0.2857, 0.7143
Steady surface ratio In/P: 2.50
Steady outflow P, In: 0.5714, 0.5714 atoms/ion
Total yield fresh, steady: 1.400, 1.143 atoms/ion
Steady etch rate: 2.857 nm/s = 171.4 nm/min
Relaxation rate constant k: 1.40 atoms/ion
Relaxation fluence: 5.71e+15 cm^-2
Relaxation time: 0.571 s
Time until 1% of the departure is left: 2.63 s
Depth etched by then: 7.88 nm
Excess P removed in transient: 1.71e+15 cm^-2
P share of all atoms removed after 100 nm: 0.5043
Total yield if y_P doubled: 1.333 atoms/ion
Total yield if y_In doubled: 1.778 atoms/ion
Column simulation, hit probabilities P, In: 0.50, 0.20
Column simulation, mean waits P, In: 2.0, 5.0 hits
Column simulation, surface fraction P: 0.2858
Column simulation, removed fraction P: 0.5000
Random alloy x_A=1/3: surface A 0.1664, removed A 0.3335
Mixed-layer simulation, P fraction: 0.3918, formula 0.3921
In atoms twice as large as P, steady P fraction: 0.2857
Strong diffusion, surface P fraction: 0.2857
Strong diffusion, decay depth: 19.99 cells (D/v = 20 cells)
Zero In yield, no diffusion from below: etching stops after P loss equal to 2.00 nm
Outside In arrival: 0.05 atoms/ion
  surface In fraction: 0.7321
  gross outflow In fraction: 0.5223
  net bulk removal: 1.0714 atoms/ion
In yield varying with composition, relative slope: 0.50
  In yield at steady surface: 0.704 atoms/ion
  surface In fraction: 0.7396
  total yield: 1.0416 atoms/ion
Rough diffusivity beneath the mixed layer: 1.0e-15 cm2/s, D/v: 0.035 nm
Desorption energy, attempt rate: 1.6 eV, 1e+13 s^-1
Surface site density: 1.17e+15 cm^-2
Thermal In removal at 350 K: 1.1e-11 atoms/ion
Thermal In removal at 600 K: 0.043 atoms/ion
Thermal removal equals ion-assisted In yield (assumed attempt rate; a higher rate lowers this) at: 663 K
ALL CHECKS PASSED
```
